# Neutral-donor mobility of ZnO from Erginsoy's scattering rate

## Problem

A ZnO crystal contains $N_D=3.02\times10^{17}$ cm$^{-3}$ shallow donors and $N_A=2\times10^{15}$ cm$^{-3}$ acceptors. At low temperature each acceptor has taken one electron from a donor, and nearly all other donors are neutral. Take the effective mass $m=0.28\,m_e$ and the static dielectric constant $\varepsilon_r=8.5$, which are rough typical values.

Erginsoy's rate for scattering by neutral donors of density $N_n$ is

$$\frac1\tau=\frac{20\,\hbar a N_n}{m},$$

where $a$ is the Bohr radius of the donor.

(a) Find $a$ and the donor binding energy.

(b) Find $\tau$ and the mobility when neutral donors are the sole scatterers.

(c) How does this mobility change between 20 and 80 K if $N_n$ is held fixed?

(d) How good is the number 20, and how well does $N_n$ stay fixed?

(e) What do the other scattering mechanisms do to the answer?

The band is parabolic and isotropic, the free electrons are non-degenerate, and $e>0$. We write $\varepsilon=\varepsilon_0\varepsilon_r$.

## Hints

1. The donor is a hydrogen atom with $m_e$ replaced by $m$ and $\varepsilon_0$ by $\varepsilon$. Balance its kinetic energy against its Coulomb energy.
2. A scattering rate is density times cross-section times speed. Which cross-section gives a rate independent of speed?
3. Temperature enters a mobility through the average over electron speeds. Ask what that average does to a constant $\tau$.
4. For (d), keep two questions apart: whether $\tau$ depends on electron energy, and whether $N_n$ depends on temperature.
5. For (e), add rates at each wavenumber before averaging.

## Solution

### (a) The donor

For an orbital proportional to $e^{-r/a}$, the mean kinetic energy is $\hbar^2/(2ma^2)$ and the mean Coulomb energy is $-e^2/(4\pi\varepsilon a)$. The total is

$$E(a)=\frac{\hbar^2}{2ma^2}-\frac{e^2}{4\pi\varepsilon a}.$$

Setting the derivative to zero gives

$$-\frac{\hbar^2}{ma^3}+\frac{e^2}{4\pi\varepsilon a^2}=0
\quad\Rightarrow\quad a=\frac{4\pi\varepsilon\hbar^2}{me^2}.$$

At this radius $e^2/(4\pi\varepsilon a)=\hbar^2/(ma^2)$, so $E=-\hbar^2/(2ma^2)$. The binding energy is therefore $R=\hbar^2/(2ma^2)$.

With $m=2.5506\times10^{-31}$ kg and $4\pi\varepsilon=9.458\times10^{-10}$ F/m,

$$a=\frac{(9.458\times10^{-10})(1.0546\times10^{-34})^2}{(2.5506\times10^{-31})(1.6022\times10^{-19})^2}\ \text{m}=1.606\ \text{nm},$$

and $R=52.7$ meV.

### (b) Rate and mobility

An electron of wavenumber $k$ has speed $v=\hbar k/m$. Erginsoy's rate corresponds to the cross-section $\sigma=20a/k$, because

$$N_n\sigma v=N_n\,\frac{20a}{k}\,\frac{\hbar k}{m}=\frac{20\hbar aN_n}{m}.$$

A faster electron meets more donors per second, but each donor presents a smaller target, and the two factors of $k$ cancel. The unit is (J s)(m)(m$^{-3}$)/kg $=$ s$^{-1}$, as it should be.

The frozen-out neutral density is $N_n=N_D-N_A=3.00\times10^{23}$ m$^{-3}$. Hence

$$\frac1\tau=\frac{20(1.0546\times10^{-34})(1.6064\times10^{-9})(3.00\times10^{23})}{2.5506\times10^{-31}}\ \text{s}^{-1}=3.99\times10^{12}\ \text{s}^{-1},$$

so $\tau=0.251$ ps.

To get the mobility, apply a weak field $F$ along $x$. The force on an electron is $-eF$. In the steady state the field's change of the distribution $f=f_0+\delta f$ balances relaxation:

$$-\frac{eF}{\hbar}\frac{\partial f_0}{\partial k_x}=-\frac{\delta f}{\tau}
\quad\Rightarrow\quad \delta f=eF\tau v_x\frac{\partial f_0}{\partial E},$$

where $\partial E/\partial k_x=\hbar v_x$ was used. For a non-degenerate gas $\partial f_0/\partial E=-f_0/(k_BT)$. The current density is $-e$ times the sum of $v_x\,\delta f$ over states per volume. The two minus signs cancel:

$$j=\frac{ne^2F}{k_BT}\langle v_x^2\tau\rangle=\frac{ne^2F}{3k_BT}\langle v^2\tau\rangle.$$

Here $n$ is the free-electron density and the brackets are an average over $f_0$. Isotropy supplied the factor $1/3$. Since $j=ne\mu F$,

$$\mu=\frac{e\langle v^2\tau\rangle}{3k_BT}.$$

Erginsoy's $\tau$ is constant and leaves the average. Equipartition gives $\langle v^2\rangle=3k_BT/m$, so

$$\mu=\frac{e\tau}{m}=\frac{e}{20\hbar aN_n}=\frac{me^3}{80\pi\varepsilon\hbar^3N_n}.$$

The last form follows on inserting $a$. Numerically,

$$\mu=\frac{1.6022\times10^{-19}}{1.0165\times10^{-18}}\ \text{m}^2/\text{Vs}=0.158\ \text{m}^2/\text{Vs}=1576\ \text{cm}^2/\text{Vs}.$$

### (c) Temperature at fixed neutral density

No temperature remains in the formula. The factor $1/(k_BT)$ from the slope of the distribution has cancelled the $k_BT$ in $\langle v^2\rangle$. At fixed $N_n$, $m$ and $\varepsilon_r$, the mobility is the same at 20, 40 and 80 K. Integrating the Boltzmann average numerically with $\sigma=20a/k$ gives 1576.2 cm$^2$/Vs at all three temperatures.

### (d) How good is the number 20?

Erginsoy's rate rests on the scattering of a slow electron by a hydrogen-like atom. We can estimate that cross-section by leaving the donor orbital $\varphi$ undistorted and antisymmetrizing the two electrons. This is the static-exchange approximation.

In this section lengths are in units of $a$, wavenumbers in $1/a$, and energies in $2R$. The spatial wave function is

$$\Psi=\varphi(1)F(2)\pm\varphi(2)F(1),$$

with the upper sign for the spin singlet and the lower for the triplet. The total energy is $E=-\tfrac12+\tfrac12k^2$. Multiply $(H-E)\Psi=0$ by $\varphi(1)$ and integrate over electron 1.

In the first term, the bound electron contributes $-\tfrac12$ and its charge cloud repels the other electron. With $P(r)=2re^{-r}$, this repulsion is

$$\int_0^\infty\frac{P(s)^2}{\max(r,s)}\,ds=\frac1r-\Big(1+\frac1r\Big)e^{-2r}.$$

The $1/r$ cancels the attraction of the donor ion, leaving a short-range attraction.

In the second term, each one-electron operator acts on a $\varphi$, after an integration by parts for electron 1. Each gives $-\tfrac12$, so the constant is $-1-E=-\tfrac12(1+k^2)$. Writing $F=u(r)/r$ for the $s$-wave and multiplying by $-2r$, we get

$$u''+\Big[k^2+2\Big(1+\frac1r\Big)e^{-2r}\Big]u
\mp2P(r)\int_0^\infty P(s)u(s)\Big[\frac1{\max(r,s)}-\frac{1+k^2}2\Big]ds=0.$$

The Pauli principle checks the exchange term. For the triplet, $F=\varphi$ makes $\Psi$ vanish, so $u=P$ must satisfy the equation. Since $P''=(1-2/r)P$ and $\int P^2ds=1$, the left side is $P$ times

$$1-\frac2r+k^2+2\Big(1+\frac1r\Big)e^{-2r}+\frac2r-2\Big(1+\frac1r\Big)e^{-2r}-1-k^2=0.$$

Far from the donor $u\propto\sin(kr+\delta)$. The $s$-wave amplitude is $e^{i\delta}\sin\delta/k$, and its squared modulus times $4\pi$ is the cross-section. Random spins meet as a singlet with weight $1/4$ and as a triplet with weight $3/4$. Back in ordinary units,

$$\frac{k\sigma}{a}=\frac{4\pi}{ka}\Big[\tfrac14\sin^2\delta_s+\tfrac34\sin^2\delta_t\Big].$$

Erginsoy's law says that this number is 20. Solving the radial equation on a grid gives:

| $ka$ | $k\sigma/a$ |
|---|---|
| 0.02 | 5.1 |
| 0.10 | 19.5 |
| 0.20 | 23.7 |
| 0.30 | 22.9 |
| 0.50 | 19.2 |
| 0.70 | 15.1 |

At the computed points from $ka=0.1$ to $0.5$ listed here, the value lies between 4% below and 19% above 20. For this $s$-wave cross-section the law thus describes a broad maximum. It fails for very slow electrons: there $\sin\delta\propto k$, the cross-section tends to a constant, and $k\sigma/a$ falls to zero with $k$.

An electron of energy $E_k$ above the band edge has $ka=\sqrt{E_k/R}$. At $E_k=\tfrac32k_BT$ this gives 0.22, 0.31 and 0.44 at 20, 40 and 80 K, all between 0.1 and 0.5. The mobility average is weighted by $v^2$ and favours faster electrons: the share of that weight above $ka=0.5$ is 1% at 20 K, 18% at 40 K and 57% at 80 K. Averaging with the static-exchange cross-section, still at fixed $N_n$, gives mobilities of about 1400, 1510 and 1800 cm$^2$/Vs. Relative to 1576 these are $-11\%$, $-4\%$ and $+14\%$. The temperature independence is therefore a property of the $1/k$ law. The $s$-wave static-exchange cross-section gives a rise, because hotter electrons sample the region where its $k\sigma/a$ decreases.

Most of this rise does not survive a better treatment. A mobility needs the momentum-transfer cross-section, $\sigma=(4\pi/k^2)\sum_l(l+1)\sin^2(\delta_l-\delta_{l+1})$ for each spin, where $\delta_l$ is the phase shift of angular momentum $l$. It reduces to the expression above when the $s$-wave alone scatters. With the higher partial waves, static exchange gives $k\sigma/a=22.9$ at $ka=0.5$ and mobilities of about 1310, 1340 and 1570 cm$^2$/Vs. Adding an adiabatic polarization potential for the donor gives $k\sigma/a=14.6$ at $ka=0.1$ and $25.6$ at $ka=0.5$, and mobilities of about 1350, 1280 and 1450 cm$^2$/Vs. These lie 8 to 19% below 1576 and do not rise steadily. The number 20 is thus good to roughly 30% from $ka=0.1$ to $0.7$. Excitation of the donor is still omitted.

### (d, continued) Does $N_n$ stay fixed?

Charge neutrality requires $n+N_A$ ionized donors, which leaves $N_n=N_D-N_A-n$ neutral ones. A neutral donor has two spin states, so with Fermi level $E_F$ and donor level $R$ below the band edge $E_c$,

$$\frac{N_n}{n+N_A}=2e^{(E_F-E_c+R)/k_BT},\qquad n=N_ce^{(E_F-E_c)/k_BT},$$

where $N_c=2(mk_BT/2\pi\hbar^2)^{3/2}$. Eliminating $E_F$ gives

$$\frac{n(n+N_A)}{N_D-N_A-n}=\frac{N_c}2e^{-R/k_BT}.$$

This quadratic for $n$ yields $N_n=3.00\times10^{17}$ cm$^{-3}$ at 20 and 40 K, and $2.95\times10^{17}$ cm$^{-3}$ at 80 K, a loss of 1.7%. The assumption of fixed density is good over this range. This count ignores the second electron that a hydrogen-like donor can bind, by about $0.056R$. Including such negative donors raises the loss at 80 K to 2.7% and the density of charged centres there by about a third. The count also takes the binding energy of an isolated donor. Lowering it by the screening of part (e), self-consistently, gives a loss at 80 K of roughly 3.5% if only free electrons screen and 6% if donor charges screen too.

At 300 K the same formula leaves only $1.26\times10^{17}$ cm$^{-3}$ neutral; a screened binding energy would give about $0.9\times10^{17}$, and counting the $n=2$ donor states instead about $1.6\times10^{17}$. Erginsoy's formula would then give a mobility larger by $3.00/1.26\approx2.4$, about 3700 cm$^2$/Vs. This number is merely formal, since $ka=0.86$ at $E_k=\tfrac32k_BT$ lies outside the range of the rate.

### (e) The other scatterers

For a weak, nearly elastic perturbation with matrix element $M$ in volume $V$, the golden rule gives

$$\frac1\tau=\frac{2\pi}\hbar\,\frac{mk}{2\pi^2\hbar^2}\,\frac12\int_{-1}^1(1-\cos\theta)\,V|M|^2\,d\cos\theta.$$

The second factor is the density of final states per spin and volume. The factor $1-\cos\theta$ counts the loss of forward momentum, and the momentum transfer obeys $q^2=2k^2(1-\cos\theta)$.

**Ionized impurities.** Their density is $N_I=2N_A+n$: the acceptors plus the $n+N_A$ ionized donors. A screened Coulomb potential has $V|M|^2=N_Ie^4/[\varepsilon^2(q^2+q_s^2)^2]$. With $w=1-\cos\theta$ and $b=4k^2/q_s^2$,

$$\int_0^2\frac{w\,dw}{(2k^2w+q_s^2)^2}=\frac1{4k^4}\Big[\ln(1+b)-\frac b{1+b}\Big],$$

and therefore

$$\frac1{\tau_I}=\frac{N_Ime^4}{8\pi\varepsilon^2\hbar^3k^3}\Big[\ln(1+b)-\frac b{1+b}\Big].$$

Free electrons and rearranging donor charges both screen: $q_s^2=e^2n_s/(\varepsilon k_BT)$, with $n_s=n+(n+N_A)[1-(n+N_A)/N_D]$. This standard form assumes linear screening, $e^2q_s/(4\pi\varepsilon k_BT)\ll1$, whereas that ratio is 4.9, 1.7 and 1.5 at 20, 40 and 80 K. At 20 K an acceptor mostly keeps a nearby donor ionized, about 10 nm away. Golden-rule scattering by such pairs gives about 6100 cm$^2$/Vs at 20 K and 8800 at 40 K, 2.0 and 1.4 times the values tabulated below. All results below that use $q_s$ carry this uncertainty.

The assumption of a weak perturbation is not secure here. For a Coulomb centre it requires $e^2/(4\pi\varepsilon\hbar v)=1/(ka)\ll1$, whereas typical electrons have $ka$ of only 0.2 to 0.4 between 20 and 80 K. The ionized-impurity mobilities below, and the totals that contain them, are therefore rough estimates. Solving the radial equation for the same screened potential, attractive for donors and repulsive for acceptors, gives about 9000, 12100 and 12400 cm$^2$/Vs at 20, 40 and 80 K, which is 1.5 to 2.9 times the golden-rule values. The totals then become about 1080, 1030 and 950 cm$^2$/Vs.

**Piezoelectric phonons.** A lattice wave of displacement amplitude $U$ produces a potential $e_pU/\varepsilon$, where $e_p$ is an averaged piezoelectric constant. Equipartition gives $\langle|U|^2\rangle=k_BT/(cq^2V)$ for elastic constant $c$. With $K^2=e_p^2/(\varepsilon c)$, this means $V|M|^2=e^2K^2k_BT/(\varepsilon q^2)$. Now $(1-\cos\theta)/q^2=1/(2k^2)$ at every angle, so

$$\frac1{\tau_p}=\frac{e^2K^2k_BTm}{2\pi\varepsilon\hbar^3k}.$$

We take $K^2=0.05$ as a rough value. ZnO is hexagonal and this coupling depends on direction. Averaging over phonon directions with typical elastic and piezoelectric constants gives about 0.05 to 0.06 for current perpendicular to the $c$ axis and about 0.10 along it. The values below therefore apply to current perpendicular to $c$. Along $c$ the piezoelectric mobility is about half as large, about 1500 to 1700 cm$^2$/Vs at 80 K, and the total at 80 K falls to about 700. Equipartition is least secure at 20 K.

**Polar optical phonons.** A slow electron can absorb a phonon of energy $\hbar\omega=72$ meV but cannot emit one. We take the standard Fröhlich coupling, with a high-frequency dielectric constant of 3.7, and use the rate of leaving the initial state. It is proportional to the phonon occupation $1/(e^{\hbar\omega/k_BT}-1)$.

The resulting mobilities, in cm$^2$/Vs, use the actual $N_n$ at each temperature:

| $T$ (K) | neutral | ionized | piezo | all |
|---|---|---|---|---|
| 20 | 1580 | 3110 | 6530 | 814 |
| 40 | 1580 | 6150 | 4610 | 901 |
| 80 | 1600 | 8420 | 3260 | 887 |

The column "all" leaves out deformation-potential scattering by acoustic phonons; with an elastic constant of $2.1\times10^{11}$ Pa it would lower the 80 K total by about 1% for a deformation potential of 3.8 eV and by about 10% for 15 eV. Optical phonons are negligible in these rows: even at 80 K they alone would allow $9\times10^5$ cm$^2$/Vs. In this estimate, for current perpendicular to $c$, neutral donors are the strongest single scatterer, yet at 40 K the others lower the mobility from about 1580 to 901, a reduction of 43% (about 35% with the phase-shift treatment of the ionized impurities).

Adding inverse mobilities at 40 K would give

$$\Big(\frac1{1576}+\frac1{6150}+\frac1{4610}\Big)^{-1}\approx986\ \text{cm}^2/\text{Vs}.$$

The table's 901 is lower because the rates were added at each $k$. Ionized impurities act most on slow electrons, so fast electrons cannot keep the full advantage they have when ionized impurities act alone.

The total varies by only about 10% from 20 to 80 K, but this is not evidence for neutral scattering alone. In the table ionized-impurity scattering weakens on heating while piezoelectric scattering strengthens, and the two trends partly compensate. The weakening is not secure between 40 and 80 K: with a screened donor binding energy more donors ionize, and the golden-rule value at 80 K drops to between 4800 and 6200 cm$^2$/Vs. The direction of the remaining change is not settled: with phase shifts for the ionized impurities the total falls by about 12% from 20 to 80 K instead of rising.

### Comparison with real ZnO

The mass, dielectric constants and phonon energy are meant for crystalline ZnO, and the compensation $N_A/N_D$ of below 1% is low. More acceptors would leave fewer neutral donors and more ionized centres. At room temperature the assumption of purely neutral scattering breaks down badly. Optical phonons alone then give 393 cm$^2$/Vs in this estimate, and all the included mechanisms together give 255, about six times below 1576. That estimate uses the absorption rate of a slow electron at every energy. Solving the Boltzmann equation with emission and scattering back into the state gives about 400 for optical phonons alone and about 225 in total, seven times below 1576. Deformation-potential, dislocation and grain-boundary scattering are omitted. Polycrystalline films can be limited by their grain boundaries, and an amorphous oxide need not have the hydrogen-like donors assumed here.

Donor density also matters. The rough Mott criterion for overlapping donors to form a metal is $N=(0.25/a)^3=3.8\times10^{18}$ cm$^{-3}$. Our $N_n$ is 8% of this, so isolated donors are a reasonable starting point. Heavily doped transparent electrodes lie above this density, and the neutral-donor picture does not apply to them.

Even here the scatterers are not very dilute. At 40 K, an electron with $E_k=\tfrac32k_BT$ has a mean free path $\ell=v\tau=20$ nm from neutral donors, and $k\ell=3.9$. Treating collisions as independent requires $k\ell\gg1$, which is only moderately satisfied at 40 K. At 20 K, $k\ell$ is 2.0 from neutral donors alone and 0.9 with all the golden-rule rates of (e), and the electron wavelength of 46 nm is three times the donor spacing $N_n^{-1/3}=15$ nm, so the 20 K mobilities lie at the edge of the Boltzmann picture. At 20 K there is a further practical limit: the formula of (d) gives a free-electron density of about $2.5\times10^5$ cm$^{-3}$. The Coulomb attraction between acceptors and nearby ionized donors raises the Fermi level by several meV and this density by a factor of 10 to 20, and a binding energy of 46 meV instead of 52.7 would give about $10^7$ cm$^{-3}$. In every case the band mobility describes very few carriers.

## Variation 1: a lighter electron

*Replace the mass by $0.24\,m_e$, with $N_n$ and $\varepsilon_r$ fixed. Does the mobility rise?*

It falls. The closed form has $\mu\propto m$, so

$$\mu=1576\times\frac{0.24}{0.28}=1351\ \text{cm}^2/\text{Vs}.$$

The lighter electron does respond more readily to the field, which contributes a factor $1/m$ to $e\tau/m$. But the donor orbital expands as $a\propto1/m$, so $1/\tau\propto a/m\propto1/m^2$ and $\tau\propto m^2$. The product is proportional to $m$. A 14% change in an uncertain mass thus moves Erginsoy's neutral-donor mobility by 14%. The total of part (e) falls by only 3 to 4% between 20 and 80 K, because the ionized-impurity and piezoelectric mobilities at fixed densities rise for a lighter electron.

## Variation 2: a constant cross-section

*Suppose each neutral donor had a fixed cross-section $\sigma_0$ with isotropic scattering. What would replace the temperature independence?*

Now $\tau=1/(N_n\sigma_0v)$, and one power of speed survives in the average:

$$\mu=\frac{e}{3k_BT}\,\frac{\langle v\rangle}{N_n\sigma_0}.$$

For a Maxwell distribution $\langle v\rangle=\sqrt{8k_BT/(\pi m)}$, so

$$\mu=\frac{e}{3N_n\sigma_0}\sqrt{\frac{8}{\pi mk_BT}}\propto T^{-1/2}.$$

At fixed $N_n$ the mobility at 20 K is $\sqrt{80/20}=2$ times that at 80 K, and numerical integration gives the same ratio. Neutrality of the scatterer is thus not enough to remove the temperature: the cross-section must also fall as $1/k$. The numerical output follows.

## Values computed for the example and the checks

```
Input: mass 0.28 m_e, static constant 8.5, high-frequency constant 3.7
Input: optical phonon 72.0 meV, piezo K^2 0.05
Input: N_D 3.020e+17, N_A 2.000e+15 cm^-3
Fixed neutral density: 3.000e+17 cm^-3 = 3.000e+23 m^-3
Effective mass: 2.5506e-31 kg
Donor Bohr radius: 1.6064 nm
Donor binding energy: 52.73 meV
Neutral-donor rate: 3.9851e+12 s^-1
Relaxation time: 0.2509 ps
Mobility: 0.15762 m^2/Vs = 1576.2 cm^2/Vs
Fixed N_n: T (K), mobility from Boltzmann integral with factor 20,
  mobility with static-exchange cross-section (cm^2/Vs)
  20  1576.2  1401
  40  1576.2  1512
  80  1576.2  1801
Constant cross-section: mu(20 K)/mu(80 K) = 2.0000
Static exchange: ka, k*sigma/a (both pure numbers)
  0.02  5.10
  0.05  11.93
  0.10  19.54
  0.20  23.72
  0.30  22.87
  0.40  21.12
  0.50  19.15
  0.70  15.10
Sample: T (K), ka at energy 1.5 kT, n (cm^-3), N_n (cm^-3), n/N_c
  20  0.221  2.48e+05  3.000e+17  3.9e-12
  40  0.313  3.08e+12  3.000e+17  1.7e-05
  80  0.443  5.08e+15  2.949e+17  9.9e-03
  300  0.858  1.74e+17  1.263e+17  4.7e-02
Mobilities (cm^2/Vs): T (K), neutral, ionized, piezo, optical, all
  20  1.58e+03  3.11e+03  6.53e+03  3.6e+19  814
  40  1.58e+03  6.15e+03  4.61e+03  3.05e+10  901
  80  1.6e+03  8.42e+03  3.26e+03  8.88e+05  887
  300  3.75e+03  3.44e+03  1.68e+03  393  255
Mobility with mass 0.24 m_e: 1351 cm^2/Vs
Mott density (0.25/a)^3: 3.77e+18 cm^-3, N_n/Mott 0.080
At 40 K, energy 1.5 kT: mean free path 20.2 nm, k times path 3.94
```
